# Thickness period and ambiguity in single-wavelength ellipsometry of a transparent film: test program

```python
"""Thickness period of the ellipsometric ratio of a transparent film in air.

Result under test: rho = r_p/r_s = tan(Psi) exp(i Delta) repeats in the film
thickness d with smallest period D = lambda/(2 sqrt(n^2 - sin^2 phi)).
lambda: vacuum wavelength, phi: angle of incidence in air, n: real film index,
eps_film, eps_sub: permittivities of film and substrate.
Time factor exp(-i omega t); r_p is a ratio of magnetic field amplitudes.
Independent road: numerical integration of Maxwell's equations in the film.
"""
import numpy as np
import sympy as sp
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar


def maxwell_rho(lam, phi, eps_film, eps_sub, d_max):
    """Return a function rho(d), from field integration upward from substrate."""
    s = np.sin(phi)**2
    q_air = np.cos(phi)
    q_sub = np.sqrt(complex(eps_sub - s))

    def field_equations(x, y):
        e, de, h, g = y   # g is the derivative of h divided by permittivity
        return np.array([de, -(eps_film - s)*e,
                         eps_film*g, -(1 - s/eps_film)*h])

    start = np.array([1, -1j*q_sub, 1, -1j*q_sub/eps_sub], dtype=complex)
    run = solve_ivp(field_equations, (0, 2*np.pi*d_max/lam), start,
                    method="DOP853", rtol=1e-11, atol=1e-12,
                    max_step=0.1, dense_output=True)
    assert run.success

    def rho(d):
        e, de, h, g = run.sol(2*np.pi*np.asarray(d)/lam)
        r_s = (e - 1j*de/q_air)/(e + 1j*de/q_air)
        r_p = (h - 1j*g/q_air)/(h + 1j*g/q_air)
        return r_p/r_s
    return rho


def interface_coefficients(phi, eps_film, eps_sub):
    """Return p and s coefficients: air-film p, film-sub p, then same for s."""
    eps = [1.0, eps_film, eps_sub]
    q = [np.sqrt(complex(v - np.sin(phi)**2)) for v in eps]
    p = [(eps[i+1]*q[i] - eps[i]*q[i+1])/(eps[i+1]*q[i] + eps[i]*q[i+1])
         for i in (0, 1)]
    s = [(q[i] - q[i+1])/(q[i] + q[i+1]) for i in (0, 1)]
    return p[0], p[1], s[0], s[1]


def film_phase(d, lam, phi, eps_film):
    q = np.sqrt(complex(eps_film - np.sin(phi)**2))
    return np.exp(4j*np.pi*q*np.asarray(d)/lam)


def film_formula(d, lam, phi, eps_film, eps_sub):
    a, b, c, g = interface_coefficients(phi, eps_film, eps_sub)
    x = film_phase(d, lam, phi, eps_film)
    return (a + b*x)/(1 + a*b*x)*(1 + c*g*x)/(c + g*x)


def period(lam, phi, n):
    return lam/(2*np.sqrt(n**2 - np.sin(phi)**2))


def angles(rho):
    return np.degrees(np.arctan(abs(rho))), np.degrees(np.angle(rho)) % 360


# Film formula and periodicity against integrated fields, varied cases.
worst_formula = worst_period = 0.0
for lam, deg, n, n_sub in [(600, 60, 1.5, 4 + 0.1j), (500, 45, 2.2, 1.5),
                           (700, 75, 1.4, 0.5 + 3j), (600, 30, 1.8, 2.5)]:
    phi = np.radians(deg)
    D = period(lam, phi, n)
    d = np.linspace(0, 500, 101)
    numeric = maxwell_rho(lam, phi, n**2, n_sub**2, 501 + D)
    base = numeric(d)
    scale = 1 + abs(base)
    formula = film_formula(d, lam, phi, n**2, n_sub**2)
    worst_formula = max(worst_formula, np.max(abs(base - formula)/scale))
    worst_period = max(worst_period, np.max(abs(numeric(d + D) - base)/scale))
assert worst_formula < 1e-6
assert worst_period < 1e-6

# Algebra behind the smallest-period proof.
a, b, c, g, x1, x2 = sp.symbols("a b c g x1 x2")
P = lambda x: (a + b*x)*(1 + c*g*x)
Q = lambda x: (1 + a*b*x)*(c + g*x)
A = a*g*(1 - c**2) - b*c*(1 - a**2)
B = b*g*(a**2 - c**2)
C = b*g*(a*b*(1 - c**2) - c*g*(1 - a**2))
assert sp.expand(P(x1)*Q(x2) - P(x2)*Q(x1)
                 - (x2 - x1)*(A + B*(x1 + x2) + C*x1*x2)) == 0
assert sp.expand(b*g*b*A - g*C*1*g/g
                 - b*g*c*(1 - a**2)*(g**2 - b**2)) == 0
assert sp.expand(a**2*(1 - c**2)**2 - c**2*(1 - a**2)**2
                 - (a**2 - c**2)*(1 - a**2*c**2)) == 0

# Air-film p/s ratio: angle form and modulus below one at oblique incidence.
for n in (1.1, 1.5, 2.5, 4.0):
    for deg in (5, 30, 60, 85):
        phi = np.radians(deg)
        inner = np.arcsin(np.sin(phi)/n)
        p01, _, s01, _ = interface_coefficients(phi, n**2, 9.0)
        ratio = p01/s01
        assert abs(ratio + np.cos(phi + inner)/np.cos(phi - inner)) < 1e-10
        assert abs(ratio) < 1

# Excluded cases really lose the thickness information.
d = np.linspace(30, 200, 40)
normal = maxwell_rho(600, 0.0, 2.25, 16.0, 201)(d)
matched = maxwell_rho(600, np.radians(60), 2.25, 2.25, 201)(d)
free = maxwell_rho(600, np.arctan(1.5), 2.25, 1.0, 201)(d)
assert np.max(abs(normal + 1)) < 1e-7
assert np.max(abs(matched - matched[0])) < 1e-7
assert np.max(abs(free)) < 1e-7

# Worked example.
lam, lam2, deg, n, n_sub, d_true = 600.0, 500.0, 60.0, 1.5, 4 + 0.1j, 100.0
phi = np.radians(deg)
D, D2 = period(lam, phi, n), period(lam2, phi, n)
rho = maxwell_rho(lam, phi, n**2, n_sub**2, 1410)
rho2 = maxwell_rho(lam2, phi, n**2, n_sub**2, 1410)
target = complex(rho(d_true))

# Find the period from integrated fields without using its formula.
sample = np.linspace(0, 500, 61)
base = rho(sample)
mismatch = lambda shift: np.mean(abs(rho(sample + shift) - base)**2)
shifts = np.arange(20.0, 401.0)
values = np.array([mismatch(t) for t in shifts])
guess = shifts[np.argmin(values)]
found = minimize_scalar(mismatch, bounds=(guess - 2, guess + 2),
                        method="bounded", options={"xatol": 1e-8})
D_found = found.x
assert abs(D_found - D) < 1e-3
shorter = np.sqrt(np.min(values[shifts < D_found - 20]))
assert shorter > 0.05

# Invert the angles by scanning all thicknesses.
grid = np.arange(0, 1400.1, 0.5)
distance = abs(rho(grid) - target)
candidates = []
for i in range(1, len(grid) - 1):
    if distance[i] <= distance[i-1] and distance[i] < distance[i+1]:
        fit = minimize_scalar(lambda t: abs(complex(rho(t)) - target)**2,
                              bounds=(grid[i] - 1, grid[i] + 1),
                              method="bounded", options={"xatol": 1e-8})
        if np.sqrt(fit.fun) < 1e-5:
            candidates.append(fit.x)
candidates = np.array(candidates)
expected = np.arange(d_true, 1400, D)
assert len(candidates) == len(expected)
assert np.max(abs(candidates - expected)) < 1e-3

# Second root of the inversion: physical only when its modulus equals one.
coeff = interface_coefficients(phi, n**2, n_sub**2)
A_num, B_num, C_num = [complex(sp.N(expr.subs(dict(zip((a, b, c, g), coeff)))))
                       for expr in (A, B, C)]
circle = film_phase(np.linspace(0, D, 1001), lam, phi, n**2)
other = -(A_num + B_num*circle)/(B_num + C_num*circle)
pa, pb, sc, sg = coeff
ratio_at = lambda x: (pa + pb*x)*(1 + sc*sg*x)/((1 + pa*pb*x)*(sc + sg*x))
assert np.max(abs(ratio_at(other) - ratio_at(circle))) < 1e-8
assert np.min(abs(other)) > 1

# A second wavelength separates candidates until the common period.
second = rho2(candidates)
separation = abs(second - second[0])
assert np.min(separation[1:5]) > 0.05
assert separation[5] < 1e-4
assert abs(5*D - 6*D2) < 1e-9

# Absorption in the film destroys exact repetition.
n_abs = 1.5 + 0.05j
rho_abs = maxwell_rho(lam, phi, n_abs**2, n_sub**2, 400)
D_abs = lam/(2*np.sqrt(n_abs**2 - np.sin(phi)**2).real)
lossy = rho_abs(np.array([d_true, d_true + D_abs]))
assert abs(lossy[1] - lossy[0]) > 0.01

print(f"Wavelength: {lam:.1f} nm; angle of incidence: {deg:.1f} deg")
print(f"Film index: {n:.2f}; substrate index: {n_sub.real:.2f} + {n_sub.imag:.2f} i")
print(f"True thickness: {d_true:.1f} nm")
print(f"Normal wavenumber factor q1: {np.sqrt(n**2-np.sin(phi)**2):.6f}")
print(f"Period from formula: {D:.4f} nm = {D*10:.3f} angstrom")
print(f"Period found from Maxwell integration: {D_found:.4f} nm")
print(f"Normal-incidence value lambda/(2n): {lam/(2*n):.4f} nm")
print(f"Smallest rms rho mismatch, shifts 20 nm to D-20 nm: {shorter:.4f}")
print(f"Largest scaled error of film formula: {worst_formula:.1e}")
print(f"Largest scaled error of periodicity: {worst_period:.1e}")
for name, value in zip(("p air-film", "p film-substrate", "s air-film",
                        "s film-substrate"), coeff):
    print(f"Coefficient {name}: {value.real:.5f} {value.imag:+.5f} i")
x_true = complex(film_phase(d_true, lam, phi, n**2))
print(f"Phase of X at true thickness: {np.degrees(np.angle(x_true))%360:.3f} deg")
print(f"rho at true thickness: {target.real:.5f} {target.imag:+.5f} i")
print(f"Second-root modulus over one period: {min(abs(other)):.3f} to {max(abs(other)):.3f}")
print("Candidates: thickness; Psi, Delta at 600 nm; Psi, Delta at 500 nm")
for t in candidates:
    psi, delta = angles(complex(rho(t)))
    psi2, delta2 = angles(complex(rho2(t)))
    print(f"  {t:.3f} nm; {psi:.3f}, {delta:.3f} deg; {psi2:.3f}, {delta2:.3f} deg")
print(f"Period at second wavelength {lam2:.1f} nm: {D2:.4f} nm")
print(f"Common period of both wavelengths: {5*D:.3f} nm")
print(f"Absorbing film index: {n_abs.real:.2f} + {n_abs.imag:.2f} i")
print(f"Absorbing film phase period: {D_abs:.4f} nm")
for t, value in zip((d_true, d_true + D_abs), lossy):
    psi, delta = angles(value)
    print(f"  Absorbing film, {t:.3f} nm: Psi {psi:.3f} deg, Delta {delta:.3f} deg")
print("ALL CHECKS PASSED")
```

It prints:

```
Wavelength: 600.0 nm; angle of incidence: 60.0 deg
Film index: 1.50; substrate index: 4.00 + 0.10 i
True thickness: 100.0 nm
Normal wavenumber factor q1: 1.224745
Period from formula: 244.9490 nm = 2449.490 angstrom
Period found from Maxwell integration: 244.9490 nm
Normal-incidence value lambda/(2n): 200.0000 nm
Smallest rms rho mismatch, shifts 20 nm to D-20 nm: 1.0821
Largest scaled error of film formula: 1.3e-12
Largest scaled error of periodicity: 5.1e-13
Coefficient p air-film: -0.04245 +0.00000 i
Coefficient p film-substrate: 0.38101 +0.01016 i
Coefficient s air-film: -0.42020 +0.00000 i
Coefficient s film-substrate: -0.52270 -0.00953 i
Phase of X at true thickness: 146.969 deg
rho at true thickness: -0.50824 -1.10827 i
Second-root modulus over one period: 2.624 to 12.437
Candidates: thickness; Psi, Delta at 600 nm; Psi, Delta at 500 nm
  100.000 nm; 50.642, 245.365 deg; 72.155, 191.910 deg
  344.949 nm; 50.642, 245.365 deg; 34.527, 114.933 deg
  589.898 nm; 50.642, 245.365 deg; 25.071, 151.810 deg
  834.847 nm; 50.642, 245.365 deg; 24.825, 205.591 deg
  1079.796 nm; 50.642, 245.365 deg; 33.318, 244.556 deg
  1324.745 nm; 50.642, 245.365 deg; 72.155, 191.910 deg
Period at second wavelength 500.0 nm: 204.1241 nm
Common period of both wavelengths: 1224.745 nm
Absorbing film index: 1.50 + 0.05 i
Absorbing film phase period: 244.8472 nm
  Absorbing film, 100.000 nm: Psi 48.194 deg, Delta 255.529 deg
  Absorbing film, 344.847 nm: Psi 44.799 deg, Delta 280.315 deg
ALL CHECKS PASSED
```
